\section*{Critical drop of quenched-in resistivity below the ordering temperature}

An ordered compound conducts with less disorder scattering than the same atoms placed at random. A quench freezes the order that the metal had at the quench temperature, so the quench temperature sets the disorder resistivity of the finished line. For an equiatomic alloy AB on the B2 lattice, this tutorial derives how that resistivity falls when the quench starts just below the ordering temperature $T_c$. The result is
\begin{equation}
\frac{\rho}{\rho_{\mathrm{dis}}}=1-3\left(1-\frac{T}{T_c}\right)+O\!\left[\left(1-\frac{T}{T_c}\right)^2\right],\qquad T\le T_c ,
\end{equation}
where $T$ is the quench temperature, $\rho$ is the part of the resistivity caused by atomic disorder, and $\rho_{\mathrm{dis}}$ is its value without long-range order.

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item The lattice has $N$ sites in two equal sublattices, $\alpha$ and $\beta$. Each site has $z=8$ nearest neighbours, all on the other sublattice. Every site holds one atom, A or B, and there are equally many of each on average.
\item The configurational energy is a sum of nearest-neighbour pair energies $V_{AA}$, $V_{BB}$ and $V_{AB}$, which do not depend on temperature.
\item Site occupations are statistically independent, with one probability for each sublattice. This is the Bragg--Williams approximation.
\item The alloy is in equilibrium at $T$ before the quench. The quench preserves all occupation probabilities, and they stay frozen while the resistivity is measured.
\item The carriers are degenerate, with density $n$ and effective mass $m$ that do not depend on the order. They are described by plane waves and scatter elastically from the disorder. The scattering is treated to lowest order in the difference between the atomic potentials, which are spherical.
\end{enumerate}

Assign to site $j$ the variable $\sigma_j=+1$ for an A atom and $\sigma_j=-1$ for a B atom. The order parameter $S$ is defined by the sublattice averages
\begin{equation}
\langle\sigma_j\rangle=+S\ \ (j\in\alpha),\qquad \langle\sigma_j\rangle=-S\ \ (j\in\beta),\qquad 0\le S\le 1 .
\end{equation}
The sublattice richer in A is named $\alpha$, which makes $S$ non-negative. An A atom therefore occupies an $\alpha$ site with probability $(1+S)/2$ and a $\beta$ site with probability $(1-S)/2$. Perfect order is $S=1$, and $S=0$ means no long-range order.

\subsection*{2. From order to resistivity}

Let $u_A(\mathbf r)$ and $u_B(\mathbf r)$ be the potentials that the two kinds of atom present to a carrier. With $\bar u=(u_A+u_B)/2$ and $v=(u_A-u_B)/2$, the potential of the alloy is
\begin{equation}
U(\mathbf r)=\sum_j\left[\bar u(\mathbf r-\mathbf R_j)+\sigma_j\,v(\mathbf r-\mathbf R_j)\right].
\end{equation}
Split $\sigma_j$ into its average and its deviation $\delta_j=\sigma_j-\langle\sigma_j\rangle$. The average part of $U$ is periodic with the B2 unit cell. A periodic potential has stationary Bloch states and causes no resistivity; its effect on the carriers is contained in the fixed $n$ and $m$ of premise 5. The scattering comes from the deviations.

For plane waves normalised in a volume $\Omega$, and a change of wavevector $\mathbf q$, the scattering matrix element is
\begin{equation}
M_{\mathbf q}=\frac{\tilde v(\mathbf q)}{\Omega}\sum_j\delta_j\,e^{-i\mathbf q\cdot\mathbf R_j},
\qquad
\tilde v(\mathbf q)=\int v(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r .
\end{equation}
Its squared magnitude contains the products $\delta_i\delta_j$. For $i\ne j$, independence gives $\langle\delta_i\delta_j\rangle=\langle\delta_i\rangle\langle\delta_j\rangle=0$. For $i=j$, the identity $\sigma_j^2=1$ gives
\begin{equation}
\langle\delta_j^2\rangle=\langle\sigma_j^2\rangle-\langle\sigma_j\rangle^2=1-S^2
\end{equation}
on both sublattices. Hence
\begin{equation}
\left\langle|M_{\mathbf q}|^2\right\rangle=\frac{N\,|\tilde v(\mathbf q)|^2}{\Omega^2}\,(1-S^2).
\end{equation}

Fermi's golden rule, weighted by the loss of forward motion $1-\cos\theta$ for a scattering angle $\theta$, gives the transport relaxation rate at the Fermi energy:
\begin{equation}
\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\left\langle|M_{\mathbf k'-\mathbf k}|^2\right\rangle(1-\cos\theta)\,\delta(E_{\mathbf k'}-E_{\mathbf k})
=\frac{1-S^2}{\tau_{\mathrm{dis}}}.
\end{equation}
Here $\tau_{\mathrm{dis}}$ is the relaxation time at $S=0$. The factor $1-S^2$ leaves the sum because it depends on neither $\mathbf k'$ nor $\theta$. With $\rho=m/(ne^2\tau)$, where $e$ is the elementary charge, and with $n$ and $m$ fixed,
\begin{equation}
\boxed{\ \frac{\rho}{\rho_{\mathrm{dis}}}=1-S^2\ }
\label{eq:order}
\end{equation}
The resistivity depends on the square of $S$. Exchanging the names of the two sublattices reverses the sign of $S$ and leaves the resistivity unchanged.

\subsection*{3. From temperature to order}

The equilibrium value of $S$ minimises the configurational free energy. Consider first one nearest-neighbour bond, which joins an $\alpha$ site to a $\beta$ site. Independence gives these probabilities:
\begin{itemize}
\item AA: $(1+S)(1-S)/4$;
\item BB: $(1-S)(1+S)/4$;
\item one A and one B: $[(1+S)^2+(1-S)^2]/4=(1+S^2)/2$.
\end{itemize}
The mean bond energy is therefore
\begin{equation}
\langle V\rangle=\frac{1-S^2}{4}(V_{AA}+V_{BB})+\frac{1+S^2}{2}V_{AB}=V_0-JS^2,
\end{equation}
with
\begin{equation}
V_0=\frac{V_{AA}+V_{BB}+2V_{AB}}{4},\qquad J=\frac{V_{AA}+V_{BB}-2V_{AB}}{4}.
\end{equation}
Take $J>0$, so that unlike neighbours lower the energy. There are $z/2$ bonds per site, because each bond is shared by two sites.

Every site has one occupation of probability $(1+S)/2$ and one of probability $(1-S)/2$. The entropy of independent sites is the sum of their single-site entropies, so the free energy per site is
\begin{equation}
f(S)=\frac z2\left(V_0-JS^2\right)+k_BT\left[\frac{1+S}{2}\ln\frac{1+S}{2}+\frac{1-S}{2}\ln\frac{1-S}{2}\right].
\end{equation}
In the derivative of the bracket the constant terms cancel, leaving $\tfrac12\ln[(1+S)/(1-S)]=\operatorname{artanh}S$. Thus
\begin{equation}
f'(S)=-zJS+k_BT\operatorname{artanh}S .
\end{equation}
Define $T_c=zJ/k_B$ and $t=T/T_c$. The condition $f'(S)=0$ becomes
\begin{equation}
S=\tanh\!\left(\frac{S\,T_c}{T}\right)=\tanh\frac St .
\label{eq:bw}
\end{equation}

The value $S=0$ solves this equation at every temperature, so it remains to find which solution is the minimum. Put $S=\tanh x$ with $x\ge0$. For $x>0$ the derivative of the free energy reads
\begin{equation}
\frac{f'(S)}{k_BT}=x-\frac{\tanh x}{t}=\frac xt\left(t-\frac{\tanh x}{x}\right).
\end{equation}
The function $\tanh x/x$ tends to 1 as $x\to0$ and to 0 as $x\to\infty$. Between these limits it decreases steadily, since
\begin{equation}
\frac{d}{dx}\frac{\tanh x}{x}=\frac{2x-\sinh 2x}{2x^2\cosh^2x}<0\qquad(x>0).
\end{equation}
Two cases follow.
\begin{itemize}
\item For $t\ge1$, $f'$ is positive for all $x>0$. The minimum is $S=0$, and $\rho=\rho_{\mathrm{dis}}$.
\item For $0<t<1$, there is one positive root of $\tanh x=tx$. Below this root $f'$ is negative, and above it $f'$ is positive. The root is the minimum, and the alloy is ordered.
\end{itemize}
This identifies $T_c$ as the ordering temperature. Because $\tanh x/x$ is continuous and strictly decreasing, the root tends to zero as $t$ rises to 1. The order parameter therefore vanishes continuously at $T_c$.

\subsection*{4. Expansion just below $T_c$}

Let $\varepsilon=1-t=(T_c-T)/T_c$ be the relative distance below the ordering temperature, and let $y=x^2$. The Taylor series
\begin{equation}
\tanh x=x-\frac{x^3}{3}+\frac{2x^5}{15}+O(x^7)
\end{equation}
turns the condition $t=\tanh x/x$ into
\begin{equation}
\varepsilon=\frac y3-\frac{2y^2}{15}+O(y^3).
\label{eq:eps}
\end{equation}
The right-hand side is a power series in $y$ whose slope at $y=0$ is $1/3$. Since this slope is not zero, the series can be inverted near the origin. Insert $y=a\varepsilon+b\varepsilon^2+O(\varepsilon^3)$ and compare powers of $\varepsilon$:
\begin{align}
\varepsilon^1:&\quad 1=\frac a3, & a&=3,\\
\varepsilon^2:&\quad 0=\frac b3-\frac{2a^2}{15}, & b&=\frac{18}{5}.
\end{align}

The condition $\tanh x=tx$ also says that $S=tx$. Therefore
\begin{align}
S^2&=t^2y=(1-\varepsilon)^2\left[3\varepsilon+\frac{18}{5}\varepsilon^2+O(\varepsilon^3)\right]\nonumber\\
&=3\varepsilon+\left(\frac{18}{5}-6\right)\varepsilon^2+O(\varepsilon^3)
=3\varepsilon-\frac{12}{5}\varepsilon^2+O(\varepsilon^3).
\end{align}
Substitution into Eq.~\eqref{eq:order} gives
\begin{equation}
\boxed{\ \frac{\rho}{\rho_{\mathrm{dis}}}=1-3\varepsilon+\frac{12}{5}\varepsilon^2+O(\varepsilon^3),\qquad \varepsilon=1-\frac{T}{T_c}\ge0\ }
\label{eq:result}
\end{equation}
The first two terms are the linear law stated at the start.

The linear law is a direct consequence of two powers. The order parameter grows as $S\simeq\sqrt{3\varepsilon}$, with an infinite slope at $T_c$. The resistivity contains $S^2$, which removes the square root and leaves a finite slope.

\subsection*{5. Using the result for a quenched line}

\paragraph{A kink at the ordering temperature.} Plotted against quench temperature, $\rho$ is flat above $T_c$. Immediately below $T_c$ its slope is
\begin{equation}
\left.\frac{d\rho}{dT}\right|_{T\to T_c^-}=\frac{3\rho_{\mathrm{dis}}}{T_c}.
\end{equation}
The resistivity itself is continuous at $T_c$, while its slope jumps.

\paragraph{Sensitivity to the quench temperature.} Two lines quenched from $T_1$ and $T_2$, both just below $T_c$, differ to leading order by
\begin{equation}
\rho(T_1)-\rho(T_2)=3\rho_{\mathrm{dis}}\,\frac{T_1-T_2}{T_c}.
\end{equation}
If all other scattering adds the same resistivity to both lines, that contribution cancels and the difference of their total resistivities has this same value.

\paragraph{Recovering the quench temperature.} Write $r=\rho/\rho_{\mathrm{dis}}$. For $0<r<1$, Eq.~\eqref{eq:order} gives $S=\sqrt{1-r}$, and Eq.~\eqref{eq:bw} gives $t=S/\operatorname{artanh}S$. Hence
\begin{equation}
\frac{T}{T_c}=\frac{\sqrt{1-r}}{\operatorname{artanh}\sqrt{1-r}} .
\end{equation}
This relation uses no expansion in $\varepsilon$. Close to $T_c$ it reduces to $T_c-T\simeq T_c(1-r)/3$, the inverse of the linear law.

\subsection*{6. Numerical illustration: a model CuZn alloy}

Consider a model equiatomic CuZn alloy that obeys the five premises, with an assumed ordering temperature $T_c=750$~K. It is equilibrated 10~K below $T_c$, at $T=740$~K, and then quenched. The relative distance from the ordering temperature is
\begin{equation}
\varepsilon=\frac{T_c-T}{T_c}=0.0133.
\end{equation}
The linear law gives
\begin{equation}
\frac{\rho}{\rho_{\mathrm{dis}}}\simeq1-3\varepsilon=0.9600,
\end{equation}
a drop of 4.00\,\% from the disordered value.

For comparison, the numerical solution of $\tanh x=tx$ is $x=0.2016$. It corresponds to $S=0.1989$ and
\begin{equation}
\frac{\rho}{\rho_{\mathrm{dis}}}=1-S^2=0.9604,
\end{equation}
a drop of 3.96\,\%. The linear law thus overstates the drop by 0.043 percentage points, in agreement with the positive quadratic term in Eq.~\eqref{eq:result}. These values belong to the model with its assumed $T_c$.